# Resonant Spin Amplification by a Periodic Train of Pump Pulses: a numerical check

```python
"""Resonant spin amplification: result under test.
Spin packets are added along z every T. In a transverse field B they precess
at omega = |g| muB B/hbar and decay with time tau. Just after a pulse the
summed spin has maxima separated by Delta B = h/(|g| muB T).
Units inside the program: time ns, field mT, angular frequency rad/ns.
The spin of one new packet is the unit of spin.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks

g_factor = -0.44
T = 13.2
tau = 100.0
temperature = 5.0
density_cm3 = 1e16
mass_ratio = 0.067
muB = const.physical_constants["Bohr magneton"][0]
hbar, h, kB, e = const.hbar, const.h, const.k, const.e


def larmor(field_mT, g=g_factor):
    return np.abs(g) * muB * field_mT * 1e-3 / hbar * 1e-9


def packet_sum(omega, delay=0.0, life=tau, count=600):
    ages = delay + T * np.arange(count)
    return np.cos(np.multiply.outer(omega, ages)) @ np.exp(-ages / life)


def closed_form(omega, delay=0.0, life=tau):
    q_life = np.exp(-T / life)
    top = np.cos(omega * delay) - q_life * np.cos(omega * (delay - T))
    bottom = 1 - 2 * q_life * np.cos(omega * T) + q_life**2
    return np.exp(-delay / life) * top / bottom


def refine_peak(guess, delay=0.0):
    result = minimize_scalar(
        lambda b: -packet_sum(larmor(b), delay),
        bounds=(guess - 0.3, guess + 0.3), method="bounded",
        options={"xatol": 1e-9})
    return result.x


q = np.exp(-T / tau)
spacing = h / (abs(g_factor) * muB * T * 1e-9) * 1e3
omega_1 = larmor(spacing)

# Precession from the Zeeman Hamiltonian, with the negative g-factor.
sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_z = np.diag([1.0, -1.0])
for field, time in [(7.0, 5.0), (31.0, 11.0)]:
    hamiltonian = 0.5 * g_factor * muB * field * 1e-3 * sigma_x
    state = expm(-1j * hamiltonian * time * 1e-9 / hbar) @ np.array([1, 0])
    spin_z = np.vdot(state, sigma_z @ state).real
    assert abs(spin_z - np.cos(larmor(field) * time)) < 1e-10

# Steady state from a numerically integrated and repeatedly kicked Bloch equation.


def bloch_propagator(omega, duration):
    columns = []
    for start in np.eye(2):
        answer = solve_ivp(
            lambda t, s: [-omega * s[1] - s[0] / tau,
                          omega * s[0] - s[1] / tau],
            (0, duration), start, rtol=1e-10, atol=1e-12)
        columns.append(answer.y[:, -1])
    return np.array(columns).T


for field in [0.2, 5.0, 12.5]:
    omega = larmor(field)
    period_map = bloch_propagator(omega, T)
    spin_yz = np.zeros(2)
    for _ in range(600):
        spin_yz = period_map @ spin_yz + np.array([0.0, 1.0])
    probed = (bloch_propagator(omega, 3.0) @ spin_yz)[1]
    assert abs(probed - closed_form(omega, 3.0)) < 1e-6

# Explicit sum against the closed form, then peaks found without their formula.
fields = np.linspace(-40, 40, 8001)
scan = packet_sum(larmor(fields))
for delay in [0.0, 2.7, 9.1]:
    sample = larmor(fields[::40])
    assert np.allclose(packet_sum(sample, delay), closed_form(sample, delay),
                       atol=1e-10)
indices, _ = find_peaks(scan, prominence=1.0)
peaks = np.array([refine_peak(fields[i]) for i in indices])
assert len(peaks) == 7
assert np.max(np.abs(np.diff(peaks) - spacing)) < 1e-5
measured_spacing = np.mean(np.diff(peaks))
assert 11.5 < measured_spacing < 12.5

# Peak heights, contrast, build-up and cutoff.
peak_height = packet_sum(0.0)
valley = packet_sum(omega_1 / 2)
assert abs(peak_height - 1 / (1 - q)) < 1e-10
assert abs(valley - 1 / (1 + q)) < 1e-10
assert abs(scan.max() - peak_height) < 1e-10
assert scan.min() >= valley - 1e-10
contrast_excess = {}
for life in [0.1, 2.0, 13.2, 100.0]:
    contrast_excess[life] = 2 / np.expm1(T / life)
    direct = packet_sum(0.0, life=life) / packet_sum(omega_1 / 2, life=life)
    assert abs(direct - 1 - contrast_excess[life]) < 1e-9
needed = int(np.ceil(np.log(100) * tau / T))
assert packet_sum(0.0, count=needed) / peak_height >= 0.99
assert packet_sum(0.0, count=needed - 1) / peak_height < 0.99
cutoff_shift = abs(packet_sum(0.0, count=300) - peak_height)
assert cutoff_shift < 1e-10

# Width above the baseline 1/2, and the sum of Lorentzian resonances.
half_level = 0.5 + 0.5 * (peak_height - 0.5)
half_width = brentq(lambda b: packet_sum(larmor(b)) - half_level,
                    0, spacing / 2)
width_formula = spacing / np.pi * np.arcsin(np.sinh(T / (2 * tau)))
assert abs(half_width - width_formula) < 1e-8
lorentz_width = hbar / (abs(g_factor) * muB * tau * 1e-9) * 1e3
assert abs(lorentz_width / half_width - 1) < 0.01
orders = np.arange(-20000, 20001)
for field in [0.1, 3.0, 6.0]:
    offsets = larmor(field) - orders * omega_1
    resonances = np.sum((tau / T) / (1 + (offsets * tau)**2))
    assert abs(0.5 + resonances - packet_sum(larmor(field))) < 1e-5

# A probe before the pulse shifts peaks; a half-period delay inverts odd ones.
lead = 0.1
fifth_peak = refine_peak(5 * spacing, T - lead)
lead_shift = fifth_peak - 5 * spacing
lead_estimate = lorentz_width * np.tan(5 * omega_1 * lead / 2)
assert abs(lead_shift / lead_estimate - 1) < 0.02
before_pulse = packet_sum(larmor(fields[::40]), T)
assert np.allclose(before_pulse, scan[::40] - 1, atol=1e-10)
half_delay_first = packet_sum(omega_1, T / 2)
assert abs(half_delay_first + np.sqrt(q) / (1 - q)) < 1e-10
half_scan = packet_sum(larmor(fields), T / 2)
positive, _ = find_peaks(half_scan, height=0.5 * half_scan.max())
half_peaks = np.array([refine_peak(fields[i], T / 2) for i in positive])
half_delay_spacing = np.mean(np.diff(half_peaks))
assert len(half_peaks) == 3
assert abs(half_delay_spacing - 2 * spacing) < 1e-5

# Rough energy dependence of g: 6.3 per eV in GaAs.
g_slope = 6.3
fermi_eV = (hbar**2 * (3 * np.pi**2 * density_cm3 * 1e6)**(2 / 3)
            / (2 * mass_ratio * const.m_e) / e)
g_fermi = g_factor + g_slope * fermi_eV
spacing_fermi = h / (abs(g_fermi) * muB * T * 1e-9) * 1e3
thermal_meV = kB * temperature / e * 1e3
variance = quad(lambda x: x**2 / (4 * np.cosh(x / 2)**2), -60, 60)[0]
assert abs(variance - np.pi**2 / 3) < 1e-7
g_spread = g_slope * np.sqrt(variance) * thermal_meV * 1e-3

# Frozen energies: average the closed form over a Gaussian g distribution.
frozen_ratio = {}
deviations = np.linspace(-8, 8, 8001)
weights = np.exp(-deviations**2 / 2)
weights /= weights.sum()
for order in [1, 5]:
    omegas = larmor(order * spacing, g_factor + g_spread * deviations)
    averaged = weights @ closed_form(omegas)
    n = np.arange(600)
    phase_spread = 2 * np.pi * order * g_spread / abs(g_factor)
    damped = np.sum(q**n * np.exp(-(n * phase_spread)**2 / 2))
    assert abs(averaged - damped) < 1e-6
    frozen_ratio[order] = averaged / peak_height

# Exchange between two precession frequencies weakens their dephasing.
correlation_time = 0.01
omega_spread = larmor(5 * spacing, g_spread)
rate = 1 / (2 * correlation_time)
exchange = np.array([[1j * omega_spread - rate, rate],
                     [rate, -1j * omega_spread - rate]])
slow_decay = -np.max(np.linalg.eigvals(exchange).real)
narrowed_rate = omega_spread**2 * correlation_time
assert abs(slow_decay / narrowed_rate - 1) < 1e-3

# Nuclear field from a rough mean hyperfine constant and nuclear spin 3/2.
hyperfine_ueV = 90.0
nuclear_field_T = 1.5 * hyperfine_ueV * 1e-6 * e / (abs(g_factor) * muB)
nuclear_percent = 100 * 0.1 * spacing * 1e-3 / nuclear_field_T

# Diffusion: equal Gaussian pump and probe, intensity radius spot at 1/e^2.
diffusion_cm2s = 10.0
diffusion = diffusion_cm2s * 0.1
spot = 50.0
x = np.linspace(-300, 300, 201)
step = x[1] - x[0]
laplacian = (np.diag(-2 * np.ones(201)) + np.diag(np.ones(200), 1)
             + np.diag(np.ones(200), -1)) / step**2
profile = np.exp(-2 * x**2 / spot**2)
spread_profile = expm(diffusion * tau * laplacian) @ profile
overlap = (profile @ spread_profile / (profile @ profile))**2
overlap_formula = 1 / (1 + 4 * diffusion * tau / spot**2)
assert abs(overlap - overlap_formula) < 1e-3

# Each pulse may erase part of the old spin: kicked recurrence.
erased = 0.05
effective_life = 1 / (1 / tau - np.log(1 - erased) / T)
for field in [0.0, 0.3, 4.0, spacing]:
    spin = 0j
    turn = (1 - erased) * q * np.exp(1j * larmor(field) * T)
    for _ in range(600):
        spin = turn * spin + 1
    expected = packet_sum(larmor(field), life=effective_life)
    assert abs(spin.real - expected) < 1e-9

# Spin transferred exponentially during recombination acquires a phase lag
# if it still points along z when transferred, as assumed here.
recombination = 0.1
real_part = quad(lambda t: np.exp(-t / recombination) / recombination
                 * np.cos(omega_1 * t), 0, 5)[0]
imag_part = quad(lambda t: -np.exp(-t / recombination) / recombination
                 * np.sin(omega_1 * t), 0, 5)[0]
phase_lag = -np.arctan2(imag_part, real_part)
assert abs(phase_lag - np.arctan(omega_1 * recombination)) < 1e-7
transfer_shift = lorentz_width * np.tan(phase_lag / 2)

print(f"g-factor: {g_factor:.2f}")
print(f"Pulse period: {T:.1f} ns; rate: {1e3/T:.2f} MHz")
print(f"Spin lifetime (rough): {tau:.0f} ns")
print(f"Temperature: {temperature:.0f} K; density: {density_cm3:.0e} cm^-3")
print(f"Planck constant: {h:.6e} J s")
print(f"Bohr magneton: {muB:.6e} J/T")
print(f"Spacing from formula: {spacing:.4f} mT")
print(f"Spacing from packet-sum peaks: {measured_spacing:.4f} mT")
print("Peak fields (mT):", " ".join(f"{b + 0.0:.3f}" for b in peaks))
print(f"First-resonance angular frequency: {omega_1:.4f} rad/ns")
print(f"Survival per period q: {q:.5f}")
print(f"Peak spin / one packet: {peak_height:.4f}")
print(f"Valley spin / one packet: {valley:.4f}")
print(f"Quarter-spacing spin / packet: {packet_sum(omega_1/4):.4f}")
print(f"Packets for 99% of peak: {needed}")
print(f"Peak shift, 300 to 600 packets: {cutoff_shift:.1e} packet")
print(f"Half width, exact: {half_width:.4f} mT")
print(f"Half width, Lorentzian: {lorentz_width:.4f} mT")
for life, excess in contrast_excess.items():
    print(f"Peak/valley minus 1, lifetime {life:g} ns: {excess:.4g}")
print(f"Fifth-peak shift, probe {lead:.1f} ns early: {lead_shift:.4f} mT")
print(f"Same shift from estimate: {lead_estimate:.4f} mT")
print(f"First resonance at half-period delay: {half_delay_first:.4f} packet")
print(f"Positive-peak spacing at that delay: {half_delay_spacing:.4f} mT")
print(f"Effective mass: {mass_ratio:.3f} electron masses")
print(f"Free-electron Fermi energy: {fermi_eV*1e3:.3f} meV")
print(f"Thermal energy: {thermal_meV:.3f} meV")
print(f"Energy slope of g (rough): {g_slope:.1f} per eV")
print(f"g at Fermi energy: {g_fermi:.4f}; spacing: {spacing_fermi:.3f} mT")
print(f"Thermal g spread, standard deviation: {g_spread:.5f}")
for order, ratio in frozen_ratio.items():
    print(f"Frozen-spread peak {order} / ideal: {ratio:.4f}")
print(f"Energy correlation time (rough): {correlation_time*1e3:.0f} ps")
print(f"Exchange-narrowed time, peak 5: {1e-3/slow_decay:.1f} us")
print(f"Mean hyperfine constant (rough): {hyperfine_ueV:.0f} ueV")
print(f"Full nuclear field: {nuclear_field_T:.2f} T")
print(f"Nuclear polarization for 0.1-spacing shift: {nuclear_percent:.4f} %")
print(f"Diffusion constant (rough): {diffusion_cm2s:.0f} cm2/s")
print(f"Laser spot radius (rough): {spot:.0f} um")
print(f"Diffusion overlap after {tau:.0f} ns: {overlap:.4f}")
print(f"Old spin erased per pulse (chosen): {100*erased:.0f} %")
print(f"Effective lifetime with erasure: {effective_life:.2f} ns")
print(f"Recombination time (rough): {recombination:.1f} ns")
print(f"Phase lag at first peak: {phase_lag:.4f} rad")
print(f"First-peak shift from transfer: {transfer_shift:.4f} mT")
print("ALL CHECKS PASSED")
```

Running it gives:

```
g-factor: -0.44
Pulse period: 13.2 ns; rate: 75.76 MHz
Spin lifetime (rough): 100 ns
Temperature: 5 K; density: 1e+16 cm^-3
Planck constant: 6.626070e-34 J s
Bohr magneton: 9.274010e-24 J/T
Spacing from formula: 12.3016 mT
Spacing from packet-sum peaks: 12.3016 mT
Peak fields (mT): -36.905 -24.603 -12.302 -0.000 12.302 24.603 36.905
First-resonance angular frequency: 0.4760 rad/ns
Survival per period q: 0.87634
Peak spin / one packet: 8.0868
Valley spin / one packet: 0.5330
Quarter-spacing spin / packet: 0.5656
Packets for 99% of peak: 35
Peak shift, 300 to 600 packets: 0.0e+00 packet
Half width, exact: 0.2588 mT
Half width, Lorentzian: 0.2584 mT
Peak/valley minus 1, lifetime 0.1 ns: 9.422e-58
Peak/valley minus 1, lifetime 2 ns: 0.002724
Peak/valley minus 1, lifetime 13.2 ns: 1.164
Peak/valley minus 1, lifetime 100 ns: 14.17
Fifth-peak shift, probe 0.1 ns early: 0.0309 mT
Same shift from estimate: 0.0309 mT
First resonance at half-period delay: -7.5703 packet
Positive-peak spacing at that delay: 24.6032 mT
Effective mass: 0.067 electron masses
Free-electron Fermi energy: 2.526 meV
Thermal energy: 0.431 meV
Energy slope of g (rough): 6.3 per eV
g at Fermi energy: -0.4241; spacing: 12.763 mT
Thermal g spread, standard deviation: 0.00492
Frozen-spread peak 1 / ideal: 0.8397
Frozen-spread peak 5 / ideal: 0.3978
Energy correlation time (rough): 10 ps
Exchange-narrowed time, peak 5: 141.0 us
Mean hyperfine constant (rough): 90 ueV
Full nuclear field: 5.30 T
Nuclear polarization for 0.1-spacing shift: 0.0232 %
Diffusion constant (rough): 10 cm2/s
Laser spot radius (rough): 50 um
Diffusion overlap after 100 ns: 0.8623
Old spin erased per pulse (chosen): 5 %
Effective lifetime with erasure: 72.02 ns
Recombination time (rough): 0.1 ns
Phase lag at first peak: 0.0476 rad
First-peak shift from transfer: 0.0061 mT
ALL CHECKS PASSED
```
